# A logarithmic fall of conductivity does not prove weak localisation: verification in Python

```python
"""
Result under test: a ln(T) fall of sheet conductivity has two distinct origins.
 Film A, weak localisation (WL), no interactions:
   sigma = sigma0 - (e^2/(pi h)) ln(1 + tau_phi/tau),  tau_phi ~ T^-p
   field change = (e^2/(pi h)) [digamma(1/2 + Bphi/B) - ln(Bphi/B)]
 Film B, square array of grains with tunnel junctions, interactions only:
   sigma = G - (e^2/h) [digamma(1+u) + gamma_E + u trigamma(1+u)]
   u = hbar G/(2 pi C kB T); no field dependence at this order.
Symbols: tau elastic time, tau_phi phase time, D diffusion constant,
 Bphi = hbar/(4 e D tau_phi), G junction conductance, C junction capacitance.
Conductivities are in units of e^2/h unless a label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import expm
from scipy.special import digamma, polygamma, expit

hbar, h, e, kB = const.hbar, const.h, const.e, const.k
quantum = e**2 / h


# ---------- weak localisation: Green functions of a parabolic band ----------
# units hbar = m = kF = 1, so kF*l = tau and D = tau/2
tau_u = 20.0
D_u = tau_u / 2
k = np.linspace(0.0, 5.0, 6001)
xi = (k**2 - 1) / 2
eta = 1 / (2 * tau_u)
dos_u = 1 / (2 * np.pi)
four_green = trapezoid(k / (2 * np.pi) * k**2 / 2 / (xi**2 + eta**2)**2, k)
wl_coefficient = four_green / np.pi / (2 * np.pi * dos_u * tau_u**2)
wl_coefficient_formula = 2 * D_u / np.pi
assert abs(wl_coefficient / wl_coefficient_formula - 1) < 0.005


def rung(Q):
    """One step of the reversed-path series, from the two-dimensional k sum."""
    angles = 2 * np.pi * (np.arange(64) + 0.5) / 64
    total = np.zeros_like(k, dtype=complex)
    for angle in angles:
        xi_back = (k**2 + Q**2 - 2 * k * Q * np.cos(angle) - 1) / 2
        total += 1 / ((-xi + 1j * eta) * (-xi_back - 1j * eta))
    return trapezoid(k * total / 64, k).real / (2 * np.pi) / tau_u


Q_test = 0.1 / tau_u
rung_drop = 1 - rung(Q_test) / rung(0.0)
rung_drop_formula = D_u * Q_test**2 * tau_u
# finite kF*l and finite Q*l each leave errors of a few per cent at most
assert abs(rung_drop / rung_drop_formula - 1) < 0.04


# ---------- weak localisation in a field: lattice propagator ----------
def return_zero_field(kappa, n=800):
    c = np.cos(2 * np.pi * (np.arange(n) + 0.5) / n)
    return np.mean(1 / (4 + kappa - 2 * c[:, None] - 2 * c[None, :]))


def return_in_flux(q, kappa, nk):
    """Mean diagonal of the inverse lattice operator, phase 2 pi/q per cell."""
    flux = 2 * np.pi / q
    sites = np.arange(q)
    total = 0.0
    for a in range(nk):
        ky = flux * (a + 0.5) / nk
        for b in range(nk):
            theta = 2 * np.pi * (b + 0.5) / nk
            M = np.diag(4 + kappa - 2 * np.cos(flux * sites + ky)).astype(complex)
            for j in range(q):
                phase = np.exp(1j * theta) if j == q - 1 else 1.0
                M[j, (j + 1) % q] -= phase
                M[(j + 1) % q, j] -= np.conj(phase)
            total += np.trace(np.linalg.inv(M)).real / q
    return total / nk**2


def field_function(ratio):
    """ratio = Bphi/B"""
    return digamma(0.5 + ratio) - np.log(ratio)


q_test, ratio_test = 400, 0.2
kappa_test = 2 * ratio_test * 2 * np.pi / q_test
lattice_change = return_zero_field(kappa_test) - return_in_flux(q_test, kappa_test, 2)
formula_change = field_function(ratio_test) / (4 * np.pi)
# the lattice departs from the continuum by order of the flux per cell
assert abs(lattice_change / formula_change - 1) < 0.02
assert abs(field_function(20.0) * 24 * 20.0**2 - 1) < 0.01


# ---------- interactions: tunnelling with one circuit oscillator ----------
def thermal_slope(x):
    """d/dx [x coth(x/2)], with x = energy/(kB T)"""
    denominator = -np.expm1(-x)
    return (1 + np.exp(-x)) / denominator - 2 * x * np.exp(-x) / denominator**2


def electron_factor(gain):
    """Filled initial and empty final electron states, energies in kB T."""
    return quad(lambda s: expit(-s) * expit(s + gain), -60, 60,
                epsabs=1e-12, epsrel=1e-12, limit=300)[0]


levels, quantum_x, coupling, bias = 30, 3.0, 1e-3, 0.05
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
overlap = np.abs(expm(1j * np.sqrt(coupling) * (lower + lower.T)))**2
weights = np.exp(-quantum_x * np.arange(levels))
weights /= weights.sum()
current = 0.0
for change in range(-4, 5):
    probability = sum(weights[n] * overlap[n + change, n]
                      for n in range(levels) if 0 <= n + change < levels)
    current += probability * (electron_factor(bias - change * quantum_x)
                              - electron_factor(-bias - change * quantum_x))
oscillator_sum = current / bias - 1
oscillator_formula = -coupling * thermal_slope(quantum_x)
assert abs(oscillator_sum / oscillator_formula - 1) < 0.01


# ---------- resistance between neighbours of a square network ----------
side = 16
ring = 2 * np.eye(side) - np.roll(np.eye(side), 1, 0) - np.roll(np.eye(side), -1, 0)
network = np.kron(ring, np.eye(side)) + np.kron(np.eye(side), ring)
inverse = np.linalg.pinv(network)
neighbour_resistance = inverse[0, 0] + inverse[1, 1] - 2 * inverse[0, 1]
# a closed network of 256 nodes differs from an infinite one by about 1/512
assert abs(neighbour_resistance - 0.5) < 0.003


# ---------- temperature integral of the array ----------
def array_integral(cutoff_x, stray_ratio=0.0):
    """cutoff_x = hbar G/(C kB T); stray_ratio = ground/junction capacitance"""
    log_x = np.linspace(np.log(1e-4), np.log(cutoff_x * 1e4), 2001)
    x = np.exp(log_x)
    w = x / cutoff_x
    if stray_ratio == 0.0:
        response = 1 / (1 + w**2)
    else:
        c = np.cos(2 * np.pi * (np.arange(24) + 0.5) / 24)
        lap = (4 - 2 * c[:, None] - 2 * c[None, :]).ravel()
        response = np.array([np.mean(lap / (lap * (1 + 1j * v)
                             + 1j * v * stray_ratio)).real for v in w])
    return trapezoid(thermal_slope(x) * response, log_x)


def array_formula(cutoff_x):
    u = cutoff_x / (2 * np.pi)
    return digamma(1 + u) + np.euler_gamma + u * polygamma(1, 1 + u)


for cutoff_test in (5.0, 40.0, 1000.0):
    assert abs(array_integral(cutoff_test) / array_formula(cutoff_test) - 1) < 1e-3
u_large = 1000.0 / (2 * np.pi)
assert abs(array_integral(1000.0) - (np.log(u_large) + 1 + np.euler_gamma)) < 2e-3

# ---------- worked example: common inputs ----------
temperatures = np.array([5.0, 10.0, 20.0])
sigma0 = 30.0
mass_ratio = 0.35
mass = mass_ratio * const.m_e

# film A
density = 3e17
phase_power = 3
phase_time_5K = 100e-12
mobility = sigma0 * quantum / (density * e)
tau = mobility * mass / e
fermi = np.pi * hbar**2 * density / mass
D = fermi * tau / mass
phase_time = phase_time_5K * (5.0 / temperatures)**phase_power
B_phi = hbar / (4 * e * D * phase_time)
B_elastic = hbar / (4 * e * D * tau)
sigma_A = sigma0 - np.log(1 + phase_time / tau) / np.pi

# film B
grain, thickness, capacitance = 100e-9, 20e-9, 10e-18
bulk_density = 1e27
bulk_fermi = hbar**2 * (3 * np.pi**2 * bulk_density)**(2 / 3) / (2 * mass)
bulk_dos = 1.5 * bulk_density / bulk_fermi
spacing = 1 / (bulk_dos * grain**2 * thickness)
hop_energy = sigma0 * spacing / (2 * np.pi)
cutoff = hbar * sigma0 * quantum / capacitance
sigma_B = sigma0 - np.array([array_formula(cutoff / (kB * T)) for T in temperatures])

fall_A = sigma_A[2] - sigma_A[0]
fall_B = sigma_B[2] - sigma_B[0]
slope_A, slope_B = fall_A / np.log(4), fall_B / np.log(4)
assert abs(fall_A / fall_B - 1) < 0.10

# field of half a pair flux quantum (h/4e) per array cell
# change_A is the diffusive limit: finite steps lower it by 0.03 to 0.06 e^2/h
# change_B treats grains as points: flux through their interiors suppresses
# most loops and makes the change at 5 K about 0.1 e^2/h
B_test = np.pi * hbar / (2 * e * grain**2)
change_A = field_function(B_phi / B_test) / np.pi
dephasing_energy = np.pi * kB * temperatures / sigma0
kappa_B = dephasing_energy / hop_energy
loops_B = np.array([4 * (return_zero_field(x, 200) - 1 / (4 + x)) for x in kappa_B])
change_B = np.array([4 * (return_zero_field(x, 200) - return_in_flux(2, x, 24))
                     for x in kappa_B])
assert change_A[0] > 20 * abs(change_B[0])
assert np.all(change_A > 0)

stray = 5e-18
fall_stray = (array_integral(cutoff / (kB * 5.0), stray / capacitance)
              - array_integral(cutoff / (kB * 20.0), stray / capacitance))
zeeman = 2 * const.physical_constants['Bohr magneton'][0] * B_test / (kB * 5.0)
grain_hall = B_test / (bulk_density * e * thickness)

# ---------- output ----------
print("CHECKS (computed from definition | from formula)")
print(f"WL prefactor, kF=m=hbar=1: {wl_coefficient:.4f} | {wl_coefficient_formula:.4f}")
print(f"drop of one rung: {rung_drop:.6f} | {rung_drop_formula:.6f}")
print(f"lattice field change: {lattice_change:.5f} | {formula_change:.5f}")
print(f"one-oscillator dG/G: {oscillator_sum:.4e} | {oscillator_formula:.4e}")
print(f"neighbour resistance/R, 256 nodes: {neighbour_resistance:.4f} | {0.5:.4f}")
print(f"array integral, cutoff 40 kT: {array_integral(40.):.4f} | {array_formula(40.):.4f}")
print("COMMON INPUTS")
print(f"e^2/h = {quantum*1e6:.3f} uS; bare conductivity = {sigma0:.0f} e^2/h")
print(f"bare conductivity = {sigma0*quantum*1e3:.3f} mS; mass = {mass_ratio} m_e")
print("FILM A")
print(f"sheet density = {density*1e-4:.1e} cm^-2; phase power p = {phase_power}")
print(f"mobility = {mobility*1e4:.0f} cm2/Vs; elastic time = {tau*1e12:.4f} ps")
print(f"Fermi energy = {fermi/e*1e3:.0f} meV; D = {D*1e4:.1f} cm2/s")
print(f"elastic field hbar/(4eD tau) = {B_elastic:.3f} T")
print(f"WL slope per unit p = {1/np.pi:.4f} e^2/h")
print("FILM B")
print(f"grain side = {grain*1e9:.0f} nm; thickness = {thickness*1e9:.0f} nm")
print(f"junction capacitance = {capacitance*1e18:.0f} aF")
print(f"grain electron density = {bulk_density*1e-6:.1e} cm^-3")
print(f"charge cutoff hbar G/(C kB) = {cutoff/kB:.0f} K")
print(f"level spacing/kB = {spacing/kB:.4f} K")
print(f"escape width/kB, four neighbours = {4*hop_energy/kB:.3f} K")
print("ZERO FIELD AND FIELD RESPONSE (conductivities in e^2/h)")
print(f"test field = {B_test:.4f} T")
for i, T in enumerate(temperatures):
    print(f"T = {T:.0f} K: sigma_A = {sigma_A[i]:.3f}, sigma_B = {sigma_B[i]:.3f}")
    print(f"  A: phase time = {phase_time[i]*1e12:.2f} ps, Bphi = {B_phi[i]*1e3:.3f} mT")
    print(f"  field change A = {change_A[i]:.4f}, B (residual loops, point grains) = {change_B[i]:.2e}")
print(f"fall from 20 to 5 K: A = {fall_A:.3f}, B = {fall_B:.3f} e^2/h")
print(f"same falls: A = {fall_A*quantum*1e6:.1f} uS, B = {fall_B*quantum*1e6:.1f} uS")
print(f"mean slope per ln T: A = {slope_A:.3f}, B = {slope_B:.3f} e^2/h")
print("SIZE OF NEGLECTED EFFECTS")
print(f"A: omitted singlet interaction fall, 20 to 5 K = {np.log(4)/np.pi:.3f} e^2/h")
print(f"A: classical orbital term (mobility*B)^2 = {(mobility*B_test)**2:.1e}")
print(f"A: kB T/Fermi energy at 20 K = {kB*20/fermi:.4f}")
print(f"A: kB T tau/hbar at 20 K = {kB*20*tau/hbar:.3f}")
print(f"A: field term from short-path cutoff alone = {(B_test/B_elastic)**2/(24*np.pi):.1e} e^2/h")
print(f"Zeeman energy/kB T at 5 K, g = 2: {zeeman:.4f}")
print(f"B: estimated dephasing width/kB at 5 K = {dephasing_energy[0]/kB:.3f} K")
print(f"B: residual WL loops, same-grain return only, at 5, 20 K = {loops_B[0]:.4f}, {loops_B[2]:.4f} e^2/h")
print(f"B: correction/bare conductivity at 5 K = {1-sigma_B[0]/sigma0:.3f}")
print(f"B: fall with {stray*1e18:.0f} aF stray to ground = {fall_stray:.3f} e^2/h")
print(f"B: grain Hall/junction resistance = {grain_hall*sigma0*quantum:.1e}")
print("no test failed")
```

Running it gives:

```
CHECKS (computed from definition | from formula)
WL prefactor, kF=m=hbar=1: 6.3663 | 6.3662
drop of one rung: 0.005046 | 0.005000
lattice field change: 0.03087 | 0.03099
one-oscillator dG/G: -7.7360e-04 | -7.7395e-04
neighbour resistance/R, 256 nodes: 0.4980 | 0.5000
array integral, cutoff 40 kT: 3.4302 | 3.4303
COMMON INPUTS
e^2/h = 38.740 uS; bare conductivity = 30 e^2/h
bare conductivity = 1.162 mS; mass = 0.35 m_e
FILM A
sheet density = 3.0e+13 cm^-2; phase power p = 3
mobility = 242 cm2/Vs; elastic time = 0.0481 ps
Fermi energy = 205 meV; D = 49.6 cm2/s
elastic field hbar/(4eD tau) = 0.689 T
WL slope per unit p = 0.3183 e^2/h
FILM B
grain side = 100 nm; thickness = 20 nm
junction capacitance = 10 aF
grain electron density = 1.0e+21 cm^-3
charge cutoff hbar G/(C kB) = 888 K
level spacing/kB = 0.0403 K
escape width/kB, four neighbours = 0.770 K
ZERO FIELD AND FIELD RESPONSE (conductivities in e^2/h)
test field = 0.1034 T
T = 5 K: sigma_A = 27.568, sigma_B = 25.081
  A: phase time = 100.00 ps, Bphi = 0.332 mT
  field change A = 1.2078, B (residual loops, point grains) = 7.40e-03
T = 10 K: sigma_A = 28.229, sigma_B = 25.774
  A: phase time = 12.50 ps, Bphi = 2.653 mT
  field change A = 0.5795, B (residual loops, point grains) = 1.06e-03
T = 20 K: sigma_A = 28.882, sigma_B = 26.466
  A: phase time = 1.56 ps, Bphi = 21.226 mT
  field change A = 0.1204, B (residual loops, point grains) = 9.52e-05
fall from 20 to 5 K: A = 1.314, B = 1.385 e^2/h
same falls: A = 50.9 uS, B = 53.6 uS
mean slope per ln T: A = 0.948, B = 0.999 e^2/h
SIZE OF NEGLECTED EFFECTS
A: omitted singlet interaction fall, 20 to 5 K = 0.441 e^2/h
A: classical orbital term (mobility*B)^2 = 6.3e-06
A: kB T/Fermi energy at 20 K = 0.0084
A: kB T tau/hbar at 20 K = 0.126
A: field term from short-path cutoff alone = 3.0e-04 e^2/h
Zeeman energy/kB T at 5 K, g = 2: 0.0278
B: estimated dephasing width/kB at 5 K = 0.524 K
B: residual WL loops, same-grain return only, at 5, 20 K = 0.0668, 0.0051 e^2/h
B: correction/bare conductivity at 5 K = 0.164
B: fall with 5 aF stray to ground = 1.382 e^2/h
B: grain Hall/junction resistance = 3.7e-05
no test failed
```
